# Why Mönch's pinning factor takes the electronic permittivity

An engineer wants to set the threshold voltage of a transistor with a hafnium oxide gate dielectric by choosing the gate metal. Two candidate metals differ in work function by 1.1 eV. A formula for interface pinning, fed with the oxide's familiar permittivity of about 22, says that the threshold will move by 0.02 V. The choice of metal seems useless and is abandoned. With the permittivity that the formula calls for, the same calculation gives 0.58 V.

## The belief and its appeal

The formula is Mönch's empirical rule for the slope $S=d\Phi_n/d\Phi_M$ of the electron barrier $\Phi_n$ against the metal's vacuum work function $\Phi_M$:

$$S=\frac{1}{1+0.1(\varepsilon_\infty-1)^2}.$$

Here $S=1$ means no pinning, and $S=0$ means that the barrier ignores the metal. The symbol $\varepsilon_\infty$ is the electronic relative permittivity, measured above the lattice vibration frequencies but below the band gap. It is roughly the square of the refractive index. The static permittivity $\varepsilon_s$ also contains the displacement of ions.

The belief is that $\varepsilon_s$ should be inserted. It has a respectable argument behind it: the interface dipole is static, the ions have all the time they need to respond, and $\varepsilon_s$ correctly gives the gate capacitance. The argument would have force if the permittivity in the rule described how the insulator screens the interface dipole. The electrostatics shows that such screening weakens pinning, whereas a larger permittivity in the rule strengthens it.

## What pins the barrier

Let $z$ be the distance into the insulator. Metal wave functions leak into it and provide states in its gap. These states are neutral when filled up to the charge neutrality level, $E_{\rm CNL}$, which lies $\Phi_{\rm CNL}$ below the vacuum level. Define

$$u(z)=E_{\rm CNL}(z)-E_F .$$

If the vacuum levels line up at $z=0$, then $E_F$ lies $\Phi_M$ below the common vacuum level, so $u(0)=\Phi_M-\Phi_{\rm CNL}$. With electron affinity $\chi$, the conduction edge lies $\Phi_{\rm CNL}-\chi$ above the neutrality level. Far from the metal the barrier is therefore

$$\Phi_n=\Phi_{\rm CNL}-\chi+u(\infty),\qquad S=\frac{du(\infty)}{du(0)} .$$

Take a gap-state density $N(z)$ per volume and energy that does not depend on energy. For $u>0$, states that neutrality would fill are empty, so the charge density is $\rho=+eNu$. An electron's energy is $-e$ times the potential $\phi$, and $\phi''=-\rho/(\varepsilon_0\varepsilon_i)$. The two minus signs cancel:

$$u''=\frac{e^2N(z)}{\varepsilon_0\varepsilon_i}\,u ,\qquad u'(\infty)=0 .$$

Here $\varepsilon_i$ is the relative permittivity that screens the dipole at the interface.

Consider first a thin sheet of $D$ states per area and energy at depth $\delta$. Beyond it $u$ is flat. Integrating across the sheet gives $0-u'(\delta^-)=e^2Du(\infty)/(\varepsilon_0\varepsilon_i)$. Between metal and sheet $u$ is a straight line with this slope, so

$$u(0)=u(\infty)-\delta\,u'(\delta^-)=u(\infty)(1+A),\qquad A=\frac{e^2D\delta}{\varepsilon_0\varepsilon_i},$$

and $S=1/(1+A)$. This has the shape of Mönch's rule.

Leaking states really form a tail, $N=N_0e^{-z/\lambda}$, with $D=N_0\lambda$. Now let $A=e^2D\lambda/(\varepsilon_0\varepsilon_i)$ and use the variable $s=2\sqrt A\,e^{-z/2\lambda}$. Since $ds/dz=-s/(2\lambda)$,

$$u''=\frac{1}{4\lambda^2}\,s\frac{d}{ds}\!\left(s\frac{du}{ds}\right),\qquad \frac{e^2N}{\varepsilon_0\varepsilon_i}u=\frac{A}{\lambda^2}\frac{s^2}{4A}u=\frac{s^2}{4\lambda^2}u .$$

Equating them gives the modified Bessel equation of order zero, solved by $I_0(s)$ and $K_0(s)$. Deep in the insulator $s\to0$, where $K_0\simeq-\ln s+\text{const}$ grows linearly in $z$. That would be a remaining field, so $K_0$ is excluded. Because $I_0(0)=1$, we have $u=u(\infty)I_0(s)$ and

$$S=\frac{1}{I_0(2\sqrt A)},\qquad I_0(2\sqrt A)=1+A+\tfrac14A^2+\dots$$

For weak pinning this agrees with the sheet to first order in $A$. At $A=0.748$ the tail gives $S=0.526$ and the sheet 0.572.

In both results the screening permittivity stands in the denominator of $A$. At fixed gap states, better screening weakens pinning. In Mönch's rule a larger permittivity strengthens it. The rule's permittivity therefore cannot play the part of $\varepsilon_i$. It must reflect what creates the dipole. One candidate that grows with it is the number and reach of the gap states, $D\lambda$.

## Why an electronic permittivity can stand for gap states

A solvable chain shows the connection. Sites have spacing $b$ and hopping $t$. The metal occupies sites $n\le-1$ with site energy zero; the insulator occupies $n\ge0$ with site energies $(-1)^n\Delta$, and has a gap $2\Delta$. At midgap, $E=0$, the insulator obeys

$$t(\psi_{n+1}+\psi_{n-1})=-(-1)^n\Delta\,\psi_n .$$

Try $\psi_n=\tau c_ne^{-qn}$ with signs $c_n=-(-1)^nc_{n-1}$ and $c_0=1$. Applying the sign rule twice gives $c_{n+1}=-c_{n-1}$. The left side is then $t\tau c_{n-1}e^{-qn}(e^q-e^{-q})$, and the right side is $\Delta\tau c_{n-1}e^{-qn}$. Hence $\sinh q=\Delta/(2t)$. The density falls as $e^{-2qn}$, so $\lambda=b/(2q)$.

In the metal, $E=2t\cos k$ for phase $k$ per site. At $E=0$ the wave moving right has $k=-\pi/2$, so $\psi_n=(-i)^n+r\,i^n$. Both forms must agree when continued to sites 0 and $-1$. With $c_{-1}=-1$,

$$1+r=\tau,\qquad i(1-r)=-\tau e^q\;\Rightarrow\;1-r=i\tau e^q .$$

Adding gives $2=\tau(1+ie^q)$, so $|\tau|^2=4/(1+e^{2q})$. Incident waves of unit amplitude have density $|dk/dE|/(2\pi)=1/(4\pi t)$ per spin. Summing $|\psi_n|^2$ over the insulator and both spins,

$$D=\frac{2}{4\pi t}\,\frac{4}{(1+e^{2q})(1-e^{-2q})}=\frac{1}{\pi t\sinh2q}=\frac{1}{\pi\Delta\sqrt{1+\Delta^2/4t^2}} .$$

The second step uses $(1+e^{2q})(1-e^{-2q})=2\sinh2q$, and the third $\sinh2q=2\sinh q\cosh q$. In this one-dimensional model $D$ counts states per chain and energy.

Now find the electronic polarizability $\alpha$ per two-site cell of the bulk insulator. With $\theta=kb$, $k$ now being a wave number, the Bloch Hamiltonian is $\Delta\sigma_z+2t\cos\theta\,\sigma_x$. Its energies are $\pm E_k$ with $E_k^2=\Delta^2+4t^2\cos^2\theta$. Its eigenvectors turn by half the angle $\beta$, where $\tan\beta=2t\cos\theta/\Delta$. The position matrix element between the bands thus has magnitude $|x|=|d\beta/dk|/2$, and differentiation gives

$$\left|\frac{d\beta}{dk}\right|=\cos^2\!\beta\,\frac{2tb|\sin\theta|}{\Delta}=\frac{2tb\Delta|\sin\theta|}{E_k^2}.$$

In a field $F$, second-order perturbation theory lowers the energy of the two electrons by $2e^2F^2|x|^2/(2E_k)$. Setting the average over $k$ equal to $\tfrac12\alpha F^2$,

$$\alpha=\left\langle\frac{2e^2|x|^2}{E_k}\right\rangle=\left\langle\frac{2e^2t^2b^2\Delta^2\sin^2\theta}{E_k^5}\right\rangle .$$

For $\Delta\ll t$ the average comes from near $\theta=\pi/2$. There $\sin\theta\simeq1$, and $y=2t(\theta-\pi/2)$ gives $E_k^2\simeq\Delta^2+y^2$. The average runs over an interval $\pi$ in $\theta$:

$$\alpha\simeq\frac{e^2tb^2\Delta^2}{\pi}\int_{-\infty}^{\infty}\frac{dy}{(\Delta^2+y^2)^{5/2}}=\frac{4e^2tb^2}{3\pi\Delta^2}.$$

In the same limit $q\simeq\Delta/(2t)$, so $\lambda\simeq bt/\Delta$ and $D\lambda\simeq tb/(\pi\Delta^2)$. Therefore

$$\frac{D\lambda}{\alpha/e^2}\to\frac{3}{4b}.$$

A narrow gap makes electrons easy to polarize and also lets many metal states leak far in. For $t=2$ eV and gaps of 2, 4 and 6 eV, the full expressions give ratios of 0.747, 0.747 and 0.755 in units of $1/b$, while $\alpha$ itself falls tenfold. In this model the link holds well over this range. It loosens for much wider gaps: the ratio rises to about 1.0 at a gap of $10t$ and 1.4 at $20t$.

The link assumes a good contact, here with hopping $t$ between metal and insulator. A weaker contact hopping lowers the midgap $D$ but leaves the bulk quantity $\alpha$ unchanged. The link is also a midgap statement: $D$ changes with energy, nearly twofold over $|E|\le0.8\Delta$ for $\Delta=t/2$, and close to the conduction edge a moderately weaker contact raises it.

Counting gap states in this way explains the direction of the trend, not its size. Pack such chains side by side, each taking an area $a$, and neglect local fields. Then $\varepsilon_\infty-1=\alpha/(2ab\varepsilon_0)$, and the gap states per area are $D/a$. With $\varepsilon_i=\varepsilon_\infty$, the narrow-gap ratio gives

$$A=\frac{e^2D\lambda}{a\,\varepsilon_0\varepsilon_\infty}=\frac{3}{2}\,\frac{\varepsilon_\infty-1}{\varepsilon_\infty}.$$

This grows with $\varepsilon_\infty$ but never exceeds 1.5, so $S$ stays above 0.31 in this estimate. Mönch's rule gives much stronger pinning at large $\varepsilon_\infty$, and weaker pinning at small values: 0.53 against 0.40 at $\varepsilon_\infty=4$. The limit belongs to the estimate, not to the chain itself: it uses the bulk permittivity over a distance as short as $\lambda$. Solved with a self-consistent planar electrostatic potential, the same chains give $S\approx0.10$ at $\varepsilon_\infty=4$ and $0.03$ at 12, falling roughly as $1/\varepsilon_\infty$. That is stronger pinning than the rule gives, and a different power. The square and the coefficient 0.1 remain empirical.

## Why the ionic part must stay out

Give each cell an ionic coordinate with effective charge $Z^*e$ and spring constant $\kappa$. In a field, force balance gives a displacement $Z^*eF/\kappa$ and hence an extra dipole $(Z^*e)^2F/\kappa$. The ionic polarizability is $(Z^*e)^2/\kappa$.

Soften the spring while holding the equilibrium positions, $\Delta$ and $t$ fixed. The static permittivity rises without limit, yet $q$, $D$ and $\lambda$ do not change, because $\kappa$ appears in none of them. A rule fed with $\varepsilon_s$ would announce complete pinning with no added gap state. This argument neglects changes of the electronic levels caused by vibrations or by ions moving in the interface field.

Silicon cannot reveal the mistake. Its two identical atoms per cell carry no effective charge, so the static and electronic values coincide. Silicon dioxide can: rough values of 2.1 and 3.9 give $S=0.89$ and 0.54.

## The number for hafnium oxide

Take rough typical values $\varepsilon_\infty=4$ and $\varepsilon_s=22$. Then

$$S=\frac1{1+0.1\times3^2}=\frac1{1.90}=0.526,\qquad S_{\rm wrong}=\frac1{1+0.1\times21^2}=\frac1{45.1}=0.022 .$$

The first is moderate pinning, the second nearly complete. For silicon, with permittivity 11.7, the rule gives 0.080. The wrong input thus makes an oxide with a 5.8 eV gap more strongly pinned than silicon.

For the barriers, take $\chi=2.5$ eV and a neutrality level 3.7 eV above the valence edge, both rough. Then $\Phi_{\rm CNL}=2.5+5.8-3.7=4.6$ eV. Metals with work functions of 4.1 and 5.2 eV have

$$\Phi_n=2.1+0.526(4.1-4.6)=1.84\ \text{eV},\qquad \Phi_n=2.1+0.526(5.2-4.6)=2.42\ \text{eV}.$$

The wrong input gives 2.09 and 2.11 eV. With all other charges and layers held fixed, the threshold voltage follows the barrier difference: 0.58 V against 0.02 V. To move the threshold by 1.1 V, the metals would have to differ by $1.1/0.526=2.1$ eV. The wrong value demands 50 eV, which no pair of metals can supply.

The electrostatics also tells how many gap states each prediction needs. Set $I_0(2\sqrt A)=1/S$ and take $\lambda=0.25$ nm. The correct $S$ needs $A=0.75$; the wrong one needs $A=7.7$. With $\varepsilon_i=4$, $D=A\varepsilon_0\varepsilon_i/(e^2\lambda)$ is $6.6\times10^{13}$ and $6.8\times10^{14}$ cm$^{-2}$eV$^{-1}$. Spread evenly over the gap, these are 2.4% and 25% of all oxygen 2p and hafnium 5d states within $\lambda$.

Someone who insists on static permittivity throughout must also put $\varepsilon_i=22$. The share then becomes 137%, more states than those bands contain. The share varies as $1/\lambda^2$, so this is an order-of-magnitude objection, not a strict bound. The tunnelling mass of 0.2 used below would give a shorter $\lambda$, 0.15 to 0.19 nm, which raises the first two shares to 4–7% and 44–69%.

If the ions did screen the interface dipole fully, the right calculation would keep the gap states of the first case and change $\varepsilon_i$ alone from 4 to 22. That raises $S$ from 0.53 to 0.88. In that case the misuse would err in direction as well as in size. Bulk ionic screening is doubtful over a quarter of a nanometre, so 0.88 is a limiting case, not a better prediction.

## How far to trust the value in a device

The value 0.53 carries the uncertainty of a fit and of rough inputs. Taking $\varepsilon_\infty$ from 3.5 to 5 moves $S$ from 0.62 to 0.38. Changing the coefficient by 30% either way gives 0.61 to 0.46. None of these comes near 0.02.

The estimate also assumes that gap states are the sole interface charge, which need not hold in a real gate stack. Suppose charged oxygen vacancies form a sheet of $10^{13}$ elementary charges per cm$^2$, 0.5 nm from the metal. By Gauss's law they lower the oxide levels by $eN_vd/(\varepsilon_0\varepsilon_i)$ in volts, where $N_v$ is the sheet density and $d$ its depth. This is 0.23 eV for $\varepsilon_i=4$ and 0.04 eV for 22; gap-state screening reduces the first to 0.14 eV. An equal sheet under both metals shifts both barriers and leaves $S$ unchanged in this linear model. A sheet that differs between the metals alters the apparent slope, by an amount that is not small beside the 0.58 V span. Reactions and interlayers can do the same, so a measured slope need not equal the rule's value.

Leakage feels the error too. Put 1 V across a 3 nm film, a field of 3.3 MV/cm, about two thirds of a rough breakdown field of 5 MV/cm. For a barrier falling linearly, the tunnelling exponent is

$$\frac2\hbar\int_0^{V/F}\!\sqrt{2m(\Phi_n-eFz)}\,dz=\frac{4\sqrt{2m}}{3\hbar eF}\left[\Phi_n^{3/2}-(\Phi_n-eV)^{3/2}\right].$$

With a rough mass of 0.2 electron masses, the 4.1 eV metal gives 15.8, against 17.3 from the wrong barrier. In this one-band estimate the misuse understates transmission by a factor of about 4. The factor depends on the dispersion assumed in the gap: if the local barrier height $\Phi$ under the root is replaced by $\Phi(1-\Phi/E_g)$, with $E_g=5.8$ eV the gap, as in a symmetric two-band model, it falls to about 2. For the 5.2 eV metal it errs the other way, since it puts that barrier too low.

Image attraction, left out of this estimate, adds $-e^2/(16\pi\varepsilon_0\varepsilon z)$ to the energy $-eFz$. The sum peaks where the two terms are equal, and the barrier drops by $\sqrt{e^3F/(4\pi\varepsilon_0\varepsilon)}$: 0.35 eV for $\varepsilon=4$ and 0.15 eV for 22. Absolute leakage therefore needs a fuller calculation.

The static permittivity keeps its proper place in the capacitance. The film alone has $\varepsilon_0\varepsilon_s/(3\ \text{nm})=6.5$ µF/cm$^2$, equivalent to $3.9\times3/22=0.53$ nm of silicon dioxide. There the ions' response to the gate field is the very quantity wanted. In the pinning rule, the electronic permittivity serves as an empirical measure of how strongly the insulator's electrons respond to the contact, including the metal's states in the gap. The numerical output below lists most of the values used here.

## Table of computed values

```
HfO2 rough inputs: eps_el 4.0, eps_static 22.0
gap 5.8 eV, affinity 2.5 eV, CNL above valence edge 3.7 eV
CNL below vacuum: 4.60 eV
0.1(eps-1)^2: electronic 0.90, static 44.10
S HfO2: electronic 0.526, static (wrong) 0.0222
S SiO2: electronic eps 2.1 0.892, static eps 3.9 (wrong) 0.543
S silicon, eps 11.7: 0.080
metal 4.1 eV: barrier electronic 1.837 eV, static 2.089 eV
  effective work function electronic 4.337 eV, static 4.589 eV
metal 5.2 eV: barrier electronic 2.416 eV, static 2.113 eV
  effective work function electronic 4.916 eV, static 4.613 eV
threshold span: electronic 0.579 V, static 0.024 V
metal span needed for 1.1 eV: electronic 2.09 eV, static 49.6 eV
decay length input 0.25 nm
distributed A: electronic 0.748, static 7.730
sheet S with electronic A: grid 0.5711, formula 0.5721
needed D, eps_i=4: electronic 6.61e+13, static 6.84e+14 /(cm2 eV)
needed D, static case with eps_i=22: 3.76e+15 /(cm2 eV)
HfO2 unit volume 0.0345 nm3, band states per unit 22
all O 2p + Hf 5d states within decay length: 1.59e+16 /cm2
share needed in gap: electronic 0.024, static 0.249, static eps_i=22 1.37
S at fixed gap states if ions screen fully: 0.877
chain hopping 2.0 eV; lengths in site spacings b
gap 2 eV: decay 2.020 b, D 0.3088 /eV, alpha/e^2 0.8349 b^2/eV, D*decay/alpha 0.747
gap 4 eV: decay 1.039 b, D 0.1424 /eV, alpha/e^2 0.1981 b^2/eV, D*decay/alpha 0.747
gap 6 eV: decay 0.721 b, D 0.0849 /eV, alpha/e^2 0.0810 b^2/eV, D*decay/alpha 0.755
S for eps_el 3.5 and 5.0: 0.615, 0.385
S for eps_static 16 and 30 (wrong): 0.0426, 0.0118
S for coefficient 0.07 and 0.13: 0.613, 0.461
vacancy sheet 1e+13 /cm2 at 0.5 nm from metal
  level lowering: eps 4 0.226 eV, eps 22 0.041 eV
  eps 4 with gap-state screening: 0.145 eV
film 3.0 nm, voltage across film 1.0 V
field 3.33 MV/cm, rough breakdown 5.0 MV/cm, ratio 0.67
image lowering: eps 4 0.346 eV, eps 22 0.148 eV
image barrier top, eps 4: 0.52 nm from metal
tunnel mass 0.2 m_e; WKB exponent for 4.1 eV metal: electronic 15.80, static 17.26
tunnel transmission ratio electronic/static: 4.29
equivalent oxide thickness (static eps): 0.532 nm
capacitance (static eps): 6.49 uF/cm2
```
